**Wilson s-d phonon resistivity: formula, contact geometry and d-electron drift**

The program tests $\rho_W=(m_s/n_se^2)\,2Aq_D^3(T/\Theta)^3J_3(\Theta/T)$ for coincident spherical s and d Fermi surfaces with the d electrons held in equilibrium. Here $A=D^2m_d/(4\pi\hbar^2\rho_mck)$, $D$ is the deformation potential, $\rho_m$ the mass density, $c$ the sound speed, $k$ the Fermi radius, $q_D$ the Debye wavevector and $\Theta$ the Debye temperature; $J_3$ is the integral of $x^3/[(e^x-1)(1-e^{-x})]$ from 0 to $\Theta/T$. It asserts that a golden-rule sum over phonon momenta with full parabolic bands agrees with the mean rate within 2% at 100 and 300 K. It also asserts the thermal average, the low- and high-temperature exponents, and mean-rate exponents of 3 for coincident and 4 for tangent or crossing spheres. A two-band variational solution is asserted to give $T^5$ for phonons alone and a reduced $T^3$ increment when impurities dominate. For the round example parameters the output shows $\rho_W=5.21$ µΩ cm at 300 K and 0.00896 µΩ cm at 20 K. With equal impurity rates in the two bands, the increment is 0.68 of $\rho_W$ at 20 K and 0.80 at 300 K.

## Numerical verification

```python
"""Wilson s-d phonon resistivity for coincident spherical Fermi surfaces.

Result under test, for d electrons held in equilibrium:
 rho = m_s/(n_s e^2) * 2 A qD^3 (T/Theta)^3 J3(Theta/T)
 A = D^2 m_d/(4 pi hbar^2 rho_m c k), J3 = int x^3/[(e^x-1)(1-e^-x)] dx
D: deformation potential, rho_m: mass density, c: sound speed,
k: common Fermi radius, qD: Debye wavevector, Theta = hbar c qD/kB.
Also tested: contact geometry and the consequences of drifting d electrons.
SI units are used internally.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e, m_e, pi
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, zeta

# Round model parameters; only the atomic and mass densities are ruthenium's
atom_density = 7.4e28
mass_density = 12.4e3
sound = 4.0e3
s_per_atom = 0.6
mass_ratio = 10.0
deformation = 3.0 * e
impurity_rate = 2.0e13
line_width = 15e-9

m_s, m_d = m_e, mass_ratio * m_e
n_s = s_per_atom * atom_density
kF = (3 * pi**2 * n_s) ** (1 / 3)
qD = (6 * pi**2 * atom_density) ** (1 / 3)
theta = hbar * sound * qD / kB
v_s, v_d = hbar * kF / m_s, hbar * kF / m_d
E_s, E_d = hbar**2 * kF**2 / (2 * m_s), hbar**2 * kF**2 / (2 * m_d)
drude = m_s / (n_s * e**2)
rate0 = (deformation**2 * m_d * qD**3
         / (4 * pi * hbar**2 * mass_density * sound * kF))
to_uohm_cm = 1e8
assert qD < 2 * kF


def J(power, upper, lower=0.0):
    """Bloch-type integral; the integrand is negligible beyond x = 100."""
    return quad(lambda x: x**power / (4 * np.sinh(x / 2) ** 2),
                lower, min(upper, 100.0), limit=200)[0]


def mean_rate(T):
    return 2 * rate0 * (T / theta) ** 3 * J(3, theta / T)


def rho_wilson(T):
    return drude * mean_rate(T)


def slope(func, T, step=1.02):
    return np.log(func(T * step) / func(T / step)) / (2 * np.log(step))


# Golden-rule sum over phonon momenta, full parabolic bands
def golden_rule_rate(T):
    kT = kB * T
    width = 0.1 * kT
    nq, nmu = 120, 4000
    q = ((np.arange(nq) + 0.5) * qD / nq)[:, None]
    mu = ((np.arange(nmu) + 0.5) * 2 / nmu - 1)[None, :]
    bose = 1 / np.expm1(hbar * sound * q / kT)
    etas = np.linspace(-12, 12, 49)
    rates = []
    for eta in etas:
        energy = eta * kT
        k = np.sqrt(2 * m_s * (E_s + energy)) / hbar
        final = hbar**2 * (k**2 + q**2 + 2*k*q*mu) / (2*m_d) - E_d
        occ = expit(-final / kT)
        total = 0.0
        for sign in (1, -1):
            miss = (final - energy - sign * hbar * sound * q) / width
            delta = np.exp(-miss**2 / 2) / (width * np.sqrt(2 * pi))
            loss = bose + occ if sign == 1 else bose + 1 - occ
            total += np.sum(q**3 * delta * loss) * (qD / nq) * (2 / nmu)
        rates.append(total * deformation**2
                     / (4 * pi * mass_density * sound))
    weight = 1 / (4 * np.cosh(etas / 2) ** 2)
    return trapezoid(weight * np.array(rates), etas)


golden_ratio = {T: golden_rule_rate(T) / mean_rate(T) for T in (100, 300)}
# Tolerance covers finite sound speed, thermal smearing and delta width.
for value in golden_ratio.values():
    assert abs(value - 1) < 0.02


# Energy-resolved rate and the two ways to average it
def energy_rates(T):
    upper = min(theta / T, 70.0)
    x = ((np.arange(3000) + 0.5) * upper / 3000)[None, :]
    eta = np.linspace(-30, 30, 241)
    h = eta[:, None]
    kernel = x**2 * (2 / np.expm1(x) + expit(-x - h) + expit(-x + h))
    rate = rate0 * (T / theta)**3 * kernel.sum(axis=1) * upper / 3000
    return eta, 1 / (4 * np.cosh(eta / 2) ** 2), rate


def rho_clean(T):
    eta, weight, rate = energy_rates(T)
    return drude / trapezoid(weight / rate, eta)


for T in (10, 100, 300):
    eta, weight, rate = energy_rates(T)
    average = trapezoid(weight * rate, eta)
    assert abs(average / mean_rate(T) - 1) < 1e-3
    assert rho_clean(T) < rho_wilson(T)
    elastic = 1e4 * average
    norm = trapezoid(weight, eta)
    increment = norm / trapezoid(weight / (elastic + rate), eta) - elastic
    assert abs(increment / average - 1) < 2e-3
assert abs(slope(rho_clean, 8.0) - 3) < 0.01
assert abs(J(3, np.inf) / (6 * zeta(3)) - 1) < 1e-8
assert abs(slope(rho_wilson, 8.0) - 3) < 0.01
assert abs(slope(rho_wilson, 20 * theta) - 1) < 0.01


# Explicit integration over a unit d sphere for different contacts
def surface_rate(gap, t):
    r = 1 + gap
    u = np.geomspace(1e-14, 2, 700)
    q = np.sqrt(gap**2 + 2 * r * u)
    x = q / t
    return trapezoid(q * x / (4 * np.sinh(x / 2) ** 2), u)


def contact_rate(kind, t):
    if kind == "coincident":
        return surface_rate(0.0, t)
    gaps = np.geomspace(1e-8, 0.5, 350)
    signs = (1,) if kind == "tangent" else (1, -1)
    # Uniform area on the s sphere means weight r dr in distance r.
    return sum(trapezoid([(1 + s*g) * surface_rate(s*g, t) for g in gaps],
                         gaps) for s in signs)


contact_power = {}
for kind, expected in (("coincident", 3), ("tangent", 4), ("crossing", 4)):
    power = np.log2(contact_rate(kind, 0.01) / contact_rate(kind, 0.005))
    contact_power[kind] = power
    assert abs(power - expected) < 0.02
for t in (0.01, 0.03):
    direct = 1.05 * surface_rate(0.05, t) / surface_rate(0.0, t)
    assert abs(direct / (J(3, np.inf, 0.05/t) / J(3, np.inf)) - 1) < 0.01

# Angular average used when both bands drift
mu, w = np.polynomial.legendre.leggauss(12)
phi = np.arange(24) * 2 * pi / 24
for q_over_k in (0.2, 1.3):
    cosine = 1 - q_over_k**2 / 2
    turned = (mu[:, None] * cosine + np.sqrt(1 - mu[:, None]**2)
              * np.sqrt(1 - cosine**2) * np.cos(phi))
    a, b = 1.0, 0.3
    numeric = np.sum(w * np.mean((a*mu[:, None] - b*turned)**2, axis=1)) / 2
    assert abs(numeric - (a*a + b*b - 2*a*b*cosine) / 3) < 1e-12


def rho_two_band(T, gamma):
    """Variational s and d drift; same D in all four phonon channels."""
    R = Rp = 0.0
    if T > 0:
        R = mean_rate(T)
        Rp = (R * (qD / kF)**2 * (T / theta)**2 / 2
              * J(5, theta / T) / J(3, theta / T))
    M = mass_ratio
    matrix = np.array([[R + Rp / M + gamma, -(R - Rp)],
                       [-(R - Rp), R + M * Rp + M * gamma]])
    return drude / np.sum(np.linalg.solve(matrix, np.ones(2)))


def rho_phonon_only(T):
    return rho_two_band(T, 0.0)


def rho_increment(T):
    return rho_two_band(T, impurity_rate) - rho_two_band(0, impurity_rate)


drag_power = slope(rho_phonon_only, 1.5)
pinned_power = slope(rho_increment, 6.0)
reduction = ((1 - 1 / mass_ratio) / (1 + 1 / mass_ratio)) ** 2
assert abs(drag_power - 5) < 0.05
assert abs(pinned_power - 3) < 0.03
assert abs(rho_increment(5.0) / rho_wilson(5.0) / reduction - 1) < 0.02

T_cubic = brentq(lambda T: J(3, theta / T) / J(3, np.inf) - 0.95, 10, 200)
q_gap = 0.05 * kF
T_gap = hbar * sound * q_gap / kB
mfp = v_s / mean_rate(300)

print(f"atomic density = {atom_density*1e-27:.1f} nm^-3")
print(f"mass density = {mass_density/1e3:.1f} g/cm3")
print(f"sound speed = {sound/1e3:.1f} km/s")
print(f"s electrons per atom = {s_per_atom:.1f}")
print(f"m_d/m_s = {mass_ratio:.0f}; m_s/m_e = {m_s/m_e:.0f}")
print(f"deformation potential = {deformation/e:.1f} eV")
print(f"Fermi radius = {kF*1e-9:.2f} nm^-1")
print(f"Debye wavevector = {qD*1e-9:.2f} nm^-1")
print(f"Debye temperature = {theta:.1f} K")
print(f"s, d Fermi energies = {E_s/e:.2f}, {E_d/e:.3f} eV")
print(f"s, d velocities = {v_s/1e3:.0f}, {v_d/1e3:.0f} km/s")
print(f"A qD^3 = {rate0:.3e} s^-1")
print(f"m_s/(n_s e^2) = {drude:.3e} ohm m s")
print(f"J3(infinity) = {J(3, np.inf):.4f}")
for T in (10, 20, 50, 100, 300, 400):
    print(f"T={T} K: J3={J(3, theta/T):.4f}, "
          f"rho_W={rho_wilson(T)*to_uohm_cm:.4g} uohm cm, "
          f"exponent={slope(rho_wilson, T):.3f}")
print(f"cubic law 5% too high at: {T_cubic:.1f} K")
for T in (10, 300):
    print(f"pinned-d rho/rho_W, s-d phonons only, at {T} K = "
          f"{rho_clean(T)/rho_wilson(T):.4f}")
for T, value in golden_ratio.items():
    print(f"golden-rule sum/formula at {T} K = {value:.4f}")
for kind, power in contact_power.items():
    print(f"mean-rate exponent, {kind} = {power:.3f}")
print(f"phonon-only two-band exponent at 1.5 K = {drag_power:.3f}")
print(f"impurity-pinned exponent at 6 K = {pinned_power:.3f}")
print(f"impurity rate in each band = {impurity_rate:.1e} s^-1")
print(f"s, d impurity paths = {v_s/impurity_rate*1e9:.1f}, "
      f"{v_d/impurity_rate*1e9:.1f} nm")
print(f"two-band residual rho = "
      f"{rho_two_band(0, impurity_rate)*to_uohm_cm:.3f} uohm cm")
print(f"predicted low-T reduction factor = {reduction:.4f}")
for T in (5, 20, 300):
    print(f"T={T} K: impure increment/rho_W="
          f"{rho_increment(T)/rho_wilson(T):.4f}, "
          f"phonon-only/rho_W={rho_phonon_only(T)/rho_wilson(T):.4f}")
print(f"s-to-d mean rate at 20 K = {mean_rate(20):.3e} s^-1")
print(f"s-to-d mean rate at 300 K = {mean_rate(300):.3e} s^-1")
print(f"5% radius gap: temperature scale = {T_gap:.1f} K")
for T in (2, 5, 20):
    fraction = J(3, theta/T, T_gap/T) / J(3, theta/T)
    print(f"5% gap: rate fraction left at {T} K = {fraction:.4f}")
print(f"sound speed/d velocity = {sound/v_d:.4f}")
print(f"kB T/d Fermi energy at 300 K = {kB*300/E_d:.4f}")
print(f"s phonon mean free path at 300 K = {mfp*1e9:.1f} nm")
print(f"path/line width for {line_width*1e9:.0f} nm = {mfp/line_width:.2f}")
print("tests ok")
```

It prints:

```
atomic density = 74.0 nm^-3
mass density = 12.4 g/cm3
sound speed = 4.0 km/s
s electrons per atom = 0.6
m_d/m_s = 10; m_s/m_e = 1
deformation potential = 3.0 eV
Fermi radius = 10.95 nm^-1
Debye wavevector = 16.36 nm^-1
Debye temperature = 500.0 K
s, d Fermi energies = 4.57, 0.457 eV
s, d velocities = 1268, 127 km/s
A qD^3 = 1.214e+14 s^-1
m_s/(n_s e^2) = 7.993e-22 ohm m s
J3(infinity) = 7.2123
T=10 K: J3=7.2123, rho_W=0.00112 uohm cm, exponent=3.000
T=20 K: J3=7.2123, rho_W=0.008963 uohm cm, exponent=3.000
T=50 K: J3=7.1503, rho_W=0.1388 uohm cm, exponent=2.936
T=100 K: J3=5.6142, rho_W=0.8721 uohm cm, exponent=2.240
T=300 K: J3=1.2418, rho_W=5.208 uohm cm, exponent=1.216
T=400 K: J3=0.7328, rho_W=7.285 uohm cm, exponent=1.125
cubic law 5% too high at: 66.9 K
pinned-d rho/rho_W, s-d phonons only, at 10 K = 0.7787
pinned-d rho/rho_W, s-d phonons only, at 300 K = 0.9918
golden-rule sum/formula at 100 K = 1.0007
golden-rule sum/formula at 300 K = 0.9992
mean-rate exponent, coincident = 3.000
mean-rate exponent, tangent = 4.000
mean-rate exponent, crossing = 4.000
phonon-only two-band exponent at 1.5 K = 4.999
impurity-pinned exponent at 6 K = 3.003
impurity rate in each band = 2.0e+13 s^-1
s, d impurity paths = 63.4, 6.3 nm
two-band residual rho = 1.453 uohm cm
predicted low-T reduction factor = 0.6694
T=5 K: impure increment/rho_W=0.6700, phonon-only/rho_W=0.0058
T=20 K: impure increment/rho_W=0.6783, phonon-only/rho_W=0.0877
T=300 K: impure increment/rho_W=0.7979, phonon-only/rho_W=0.7781
s-to-d mean rate at 20 K = 1.121e+11 s^-1
s-to-d mean rate at 300 K = 6.516e+13 s^-1
5% radius gap: temperature scale = 16.7 K
5% gap: rate fraction left at 2 K = 0.0275
5% gap: rate fraction left at 5 K = 0.4848
5% gap: rate fraction left at 20 K = 0.9528
sound speed/d velocity = 0.0315
kB T/d Fermi energy at 300 K = 0.0565
s phonon mean free path at 300 K = 19.5 nm
path/line width for 15 nm = 1.30
tests ok
```
